# Configurational entropy of cubic Ge2Sb2Te5 and what it lowers: test program

```python
"""
Ideal configurational entropy of cubic Ge2Sb2Te5.

Result under test: with Te fixed on its own sublattice and Ge, Sb and vacancies
random on the cation sublattice (fractions x = 0.4, 0.4, 0.2), the entropy is
    S = -(5/9) k sum_i x_i ln x_i   per real atom,
so that T*S is about 30 meV per atom at 600 K.  With unequal energies, T*S is
an upper bound on the configurational part of the lowering below the
lowest-energy ordered arrangement; vibrations and carriers are not included.

Symbols: k Boltzmann constant, T temperature, W number of arrangements,
N number of cation sites, V energy of two vacancies on opposite sides of a Te,
P number of such vacancy pairs.  Energies are in meV unless a label says else.
"""
import math
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from sympy.utilities.iterables import multiset_permutations

T = 600.0
k_mev = const.k / const.e * 1000.0
kT = k_mev * T
hartree_mev = const.physical_constants["Hartree energy in eV"][0] * 1000.0
x = np.array([2, 2, 1]) / 5.0            # Ge, Sb, vacancy
sites_per_atom = 5.0 / 9.0               # cation sites per real atom


def log_count(n_sites):
    """Logarithm of the exact integer number of arrangements."""
    n_ge = n_sb = 2 * n_sites // 5
    n_vac = n_sites // 5
    ways = math.comb(n_sites, n_vac) * math.comb(n_ge + n_sb, n_ge)
    return math.log(ways)


# ---- ideal entropy: formula against exact counting --------------------------
s_site = -np.sum(x * np.log(x))
s_atom = sites_per_atom * s_site
ts_atom = kT * s_atom
x_vac = x[2]
s_vac = -x_vac * math.log(x_vac) - (1 - x_vac) * math.log(1 - x_vac)
s_mix = (1 - x_vac) * math.log(2)

big = 20000
ts_counted = kT * sites_per_atom * log_count(big) / big
assert abs(ts_counted - ts_atom) < 0.05      # remainder falls as ln(N)/N
assert abs(ts_counted - 30.0) < 0.5
vac_counted = math.log(math.comb(big, big // 5)) / big
mix_counted = math.log(math.comb(4 * big // 5, 2 * big // 5)) / big
assert abs(vac_counted - s_vac) < 1e-3
assert abs(mix_counted - s_mix) < 1e-3


def stirling_log_count(n_sites):
    return (n_sites * s_site - math.log(2 * math.pi * n_sites)
            - 0.5 * np.sum(np.log(x)))


assert abs(stirling_log_count(40) - log_count(40)) < 0.03
assert abs(stirling_log_count(1000) - log_count(1000)) < 0.001

# ---- full list of arrangements on a ten-site ring with unequal energies -----
arrangements = np.array(list(multiset_permutations([0] * 4 + [1] * 4 + [2] * 2)))
n_listed = len(arrangements)
assert abs(math.log(n_listed) - log_count(10)) < 1e-12
pair_energy = np.array([[20.0, -10.0, 5.0], [-10.0, 30.0, 0.0], [5.0, 0.0, 100.0]])
ring_energy = pair_energy[arrangements, np.roll(arrangements, 1, axis=1)].sum(axis=1)
e_min = ring_energy.min()
ring_free = e_min - kT * math.log(np.exp(-(ring_energy - e_min) / kT).sum())
ring_ts = kT * math.log(n_listed)
assert e_min - ring_ts < ring_free < ring_energy.mean() - ring_ts
assert 0 < e_min - ring_free < ring_ts

# ---- cation lattice: fcc, 5 x 5 x 5 primitive cells -------------------------
L = 5
N = L**3
n_vac = N // 5
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2.0   # unit: a
offsets = [o for o in product(range(-2, 3), repeat=3)
           if abs(np.linalg.norm(np.array(o) @ primitive) - 1.0) < 1e-9]
assert len(offsets) == 6                 # cations facing each other across a Te
cells = np.array(list(product(range(L), repeat=3)))
neighbours = np.stack([((cells + np.array(o)) % L) @ np.array([L * L, L, 1])
                       for o in offsets], axis=1)
adjacent = np.zeros((N, N), dtype=int)
adjacent[np.arange(N)[:, None], neighbours] = 1
assert np.all(adjacent.sum(axis=1) == 6) and np.array_equal(adjacent, adjacent.T)

layered = (cells.sum(axis=1) % L == 0).astype(int)   # every fifth (111) plane
assert layered.sum() == n_vac
layered_pairs = int(layered @ adjacent @ layered) // 2
assert layered_pairs == 0

# ---- Monte Carlo at fixed composition, many copies side by side -------------
rng = np.random.default_rng(7)
copies = 400
rows = np.arange(copies)
order = rng.permuted(np.tile(np.arange(N), (copies, 1)), axis=1)
vacant = np.zeros((copies, N), dtype=int)
vacant[rows[:, None], order[:, :n_vac]] = 1


def count_pairs(occupation):
    return ((occupation @ adjacent) * occupation).sum(axis=1) // 2


pairs = count_pairs(vacant)
V = 100.0
couplings = np.linspace(0.0, V, 9)
mean_pairs = []
for coupling in couplings:
    total = 0.0
    warmup, measured = 200, 1200
    for step in range(warmup + measured):
        ia = rng.integers(0, n_vac, copies)
        ib = rng.integers(n_vac, N, copies)
        old, new = order[rows, ia], order[rows, ib]
        change = (vacant[rows[:, None], neighbours[new]].sum(axis=1)
                  - adjacent[old, new]
                  - vacant[rows[:, None], neighbours[old]].sum(axis=1))
        accept = rng.random(copies) < np.exp(-coupling * change / kT)
        r = rows[accept]
        vacant[r, old[accept]] = 0
        vacant[r, new[accept]] = 1
        order[r, ia[accept]] = new[accept]
        order[r, ib[accept]] = old[accept]
        pairs = pairs + change * accept
        if step >= warmup:
            total += pairs.mean()
    mean_pairs.append(total / measured / N)
mean_pairs = np.array(mean_pairs)        # pairs per cation site
assert np.array_equal(pairs, count_pairs(vacant))
random_pairs_cell = 3 * n_vac * (n_vac - 1) / (N * (N - 1))
assert abs(mean_pairs[0] / random_pairs_cell - 1) < 0.02

cost_mc = sites_per_atom * simpson(mean_pairs, x=couplings)
energy_mc = sites_per_atom * V * mean_pairs[-1]
loss_mc = cost_mc - energy_mc            # T times the lost entropy
random_cost = sites_per_atom * 3 * x_vac**2 * V
assert 0 < cost_mc < random_cost
net_lowering = ts_atom - cost_mc


# ---- pair approximation as an independent estimate --------------------------
def pair_approximation(coupling):
    """Return vacancy-pair probability and entropy loss per cation site in k."""
    boltz = math.exp(-coupling / kT)
    y10 = brentq(lambda y: (x_vac - y) * (1 - x_vac - y) - boltz * y * y,
                 0.0, x_vac)
    y11, y00 = x_vac - y10, 1 - x_vac - y10
    loss = 3 * (y11 * math.log(y11 / x_vac**2)
                + 2 * y10 * math.log(y10 / (x_vac * (1 - x_vac)))
                + y00 * math.log(y00 / (1 - x_vac)**2))
    return y11, loss


y11, loss_site = pair_approximation(V)
energy_pair = sites_per_atom * 3 * y11 * V
loss_pair = sites_per_atom * kT * loss_site
cost_pair = energy_pair + loss_pair
# The pair approximation omits closed loops; the 125-site cell at fixed
# composition has about 3 percent fewer random pairs than an infinite one.
assert abs(cost_pair - cost_mc) < 0.5
assert abs(loss_pair - loss_mc) < 0.4
weak_pairs = 3 * pair_approximation(couplings[2])[0]
assert abs(mean_pairs[2] / weak_pairs - 1) < 0.08

# ---- vibrations: uniform softening, classical formula and quantum oscillator
mode, softening = 15.0, 0.03


def oscillator_free_energy(quantum):
    return quantum / 2 + kT * math.log(-math.expm1(-quantum / kT))


vib_quantum = 3 * (oscillator_free_energy(mode * (1 - softening))
                   - oscillator_free_energy(mode))
vib_classical = 3 * kT * math.log(1 - softening)
assert abs(vib_quantum / vib_classical - 1) < 0.02

# ---- holes: entropy of a parabolic band from its definition -----------------
hole_density = 1e20                      # per cm3
lattice_constant = 6.0                   # angstrom
atoms_per_cm3 = 8 * 0.9 / (lattice_constant * 1e-8)**3
band_density = 2 * (const.m_e * const.k * T
                    / (2 * math.pi * const.hbar**2))**1.5 * 1e-6


def filling(e, eta):
    return 1 / (1 + math.exp(e - eta))


def band_filling(eta):
    return quad(lambda e: math.sqrt(e) * filling(e, eta), 0, 60, limit=200)[0]


eta = brentq(lambda h: 2 / math.sqrt(math.pi) * band_density * band_filling(h)
             - hole_density, -10, 10)


def entropy_density(e):
    f = filling(e, eta)
    g = 1 / (1 + math.exp(eta - e))      # 1 - f without cancellation
    return -math.sqrt(e) * (f * math.log(f) + g * math.log(g))


hole_entropy = quad(entropy_density, 0, 60, limit=200)[0] / band_filling(eta)
hole_ts = kT * hole_entropy * hole_density / atoms_per_cm3
assert hole_ts < 0.1 * ts_atom

# ---- printed numbers --------------------------------------------------------
print(f"temperature: {T:.0f} K")
print(f"kT: {kT:.2f} meV")
print(f"cation-site fractions Ge, Sb, vacancy: {x[0]:.1f} {x[1]:.1f} {x[2]:.1f}")
print(f"entropy per cation site: {s_site:.4f} k")
print(f"  vacancy placement share: {s_vac:.4f} k")
print(f"  Ge/Sb mixing share: {s_mix:.4f} k")
print(f"entropy per atom: {s_atom:.4f} k")
print(f"T*S per atom, formula: {ts_atom:.2f} meV")
print(f"T*S per atom, formula: {ts_atom / hartree_mev:.6f} hartree")
print(f"T*S per atom, exact count, {big} cation sites: {ts_counted:.2f} meV")
print(f"T*S per cation site: {kT * s_site:.2f} meV")
print(f"T*S per lattice site of either kind: {kT * s_site / 2:.2f} meV")
print(f"vacancy share of T*S per atom: {kT * sites_per_atom * s_vac:.2f} meV")
print(f"Ge/Sb share of T*S per atom: {kT * sites_per_atom * s_mix:.2f} meV")
for temp in (300, 450, 750):
    print(f"T*S per atom at {temp} K: {k_mev * temp * s_atom:.2f} meV")
for n in (10, 40, 100, 1000):
    value = kT * sites_per_atom * log_count(n) / n
    print(f"T*S per atom, cell of {n} cation sites, 600 K: {value:.2f} meV")
print(f"arrangements listed for 10 cation sites: {n_listed}")
print(f"ring, lowest energy: {e_min:.1f} meV")
print(f"ring, random mean energy: {ring_energy.mean():.1f} meV")
print(f"ring, kT ln W: {ring_ts:.1f} meV")
print(f"ring, free energy: {ring_free:.1f} meV")
print(f"vacancy-pair energy V (chosen): {V:.0f} meV")
print(f"facing vacancy pairs in layered order: {layered_pairs}")
print(f"random energy cost per atom: {random_cost:.2f} meV")
print(f"Monte Carlo cell: {N} cation sites, {copies} copies")
print(f"free-energy cost per atom, Monte Carlo: {cost_mc:.2f} meV")
print(f"free-energy cost per atom, pair approx.: {cost_pair:.2f} meV")
print(f"energy part per atom, Monte Carlo: {energy_mc:.2f} meV")
print(f"energy part per atom, pair approx.: {energy_pair:.2f} meV")
print(f"lost T*S per atom, Monte Carlo: {loss_mc:.2f} meV")
print(f"lost T*S per atom, pair approx.: {loss_pair:.2f} meV")
print(f"net lowering below layered order per atom: {net_lowering:.1f} meV")
print(f"mode energy (chosen): {mode:.0f} meV")
print(f"vibrational softening (chosen): {100 * softening:.0f} percent")
print(f"vibrational shift per atom, classical: {vib_classical:.2f} meV")
print(f"vibrational shift per atom, quantum: {vib_quantum:.2f} meV")
print(f"lattice constant (rough): {lattice_constant:.1f} angstrom")
print(f"hole density (rough): {hole_density:.0e} cm^-3")
print(f"entropy per hole: {hole_entropy:.2f} k")
print(f"hole T*S per atom: {hole_ts:.2f} meV")
print("all assertions hold")
```

It prints:

```
temperature: 600 K
kT: 51.70 meV
cation-site fractions Ge, Sb, vacancy: 0.4 0.4 0.2
entropy per cation site: 1.0549 k
  vacancy placement share: 0.5004 k
  Ge/Sb mixing share: 0.5545 k
entropy per atom: 0.5861 k
T*S per atom, formula: 30.30 meV
T*S per atom, formula: 0.001114 hartree
T*S per atom, exact count, 20000 cation sites: 30.29 meV
T*S per cation site: 54.54 meV
T*S per lattice site of either kind: 27.27 meV
vacancy share of T*S per atom: 14.37 meV
Ge/Sb share of T*S per atom: 15.93 meV
T*S per atom at 300 K: 15.15 meV
T*S per atom at 450 K: 22.73 meV
T*S per atom at 750 K: 37.88 meV
T*S per atom, cell of 10 cation sites, 600 K: 23.14 meV
T*S per atom, cell of 40 cation sites, 600 K: 27.56 meV
T*S per atom, cell of 100 cation sites, 600 K: 28.94 meV
T*S per atom, cell of 1000 cation sites, 600 K: 30.10 meV
arrangements listed for 10 cation sites: 3150
ring, lowest energy: -50.0 meV
ring, random mean energy: 62.2 meV
ring, kT ln W: 416.5 meV
ring, free energy: -383.2 meV
vacancy-pair energy V (chosen): 100 meV
facing vacancy pairs in layered order: 0
random energy cost per atom: 6.67 meV
Monte Carlo cell: 125 cation sites, 400 copies
free-energy cost per atom, Monte Carlo: 3.34 meV
free-energy cost per atom, pair approx.: 3.57 meV
energy part per atom, Monte Carlo: 1.20 meV
energy part per atom, pair approx.: 1.45 meV
lost T*S per atom, Monte Carlo: 2.14 meV
lost T*S per atom, pair approx.: 2.12 meV
net lowering below layered order per atom: 27.0 meV
mode energy (chosen): 15 meV
vibrational softening (chosen): 3 percent
vibrational shift per atom, classical: -4.72 meV
vibrational shift per atom, quantum: -4.76 meV
lattice constant (rough): 6.0 angstrom
hole density (rough): 1e+20 cm^-3
entropy per hole: 2.28 k
hole T*S per atom: 0.35 meV
all assertions hold
```
